**Two-level atom: mean-square moment and Schottky peak**

The program treats an atom with a low-moment level and a high-moment level separated by an energy gap $\Delta$, with degeneracy ratio $r$ (high to low) and $x=\Delta/(kT)$. It asserts that the formulas for the mean-square moment, heat capacity and susceptibility agree with traces over explicit spin matrices and with finite differences. For four degeneracy ratios, a direct search over listed states finds one heat-capacity maximum, at $re^{-x}=(x-2)/(x+2)$ and with height $k(x^2/4-1)$. It also asserts the entropy $k\ln(1+r)$ for the example, the equal-population temperature and the hot limit of the moment. For a 40 meV gap and spins 1/2 and 3/2, the output gives a peak of $0.762k$ at 174.9 K, where the mean-square moment is $4.48\,\mu_B^2$. Estimates with rough inputs show that a spread of gaps lowers the peak by about 10% and that thermal expansion nearly closes the gap at 1200 K. For exchange, treating the bonds to the 12 neighbours as isolated pairs gives a rise of about 17% in the mean-square moment at the peak temperature. This uses one antiferromagnetic $J$ for every bond, inferred from an ordering temperature by mean-field theory. With the same $J$, clusters of three to five atoms, which the program does not include, give about 14–15%, while doubling $J$ makes the rise several times larger. The small pair value for the change in heat capacity comes from a cancellation and does not show that the heat capacity is insensitive to exchange. These last figures size neglected effects and are not predictions for a particular material.

## Numerical check

```python
"""Two-level atom with low-moment (L) and high-moment (H) states.
Result under test, with r = gH/gL, x = gap/(k T), w = r exp(-x):
  <m^2> = (mL2 + w mH2)/(1+w),   C/k = x^2 w/(1+w)^2,
  single peak of C at w = (x-2)/(x+2), of height C/k = x^2/4 - 1.
gap: energy of H above L; gL, gH: degeneracies; mL2, mH2: squared moments.
Energies are in meV, temperatures in K, moments in Bohr magnetons (muB).
Spins have g-factor 2, so a level of spin S has m^2 = 4 S(S+1).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm, block_diag
from scipy.optimize import brentq, minimize_scalar

K = const.k / const.e * 1e3          # meV per kelvin
R_GAS = const.k * const.N_A          # J/(mol K)

# Round model parameters, rough regime of face-centred cubic iron
gap = 40.0
spin_L, spin_H = 0.5, 1.5
gL, gH = int(2 * spin_L + 1), int(2 * spin_H + 1)
mL2, mH2 = 4 * spin_L * (spin_L + 1), 4 * spin_H * (spin_H + 1)
ratio = gH / gL


# ---------- derived formulas ----------
def p_high(T, d=gap, r=ratio):
    w = r * np.exp(-d / (K * T))
    return w / (1 + w)


def msq(T, d=gap):
    return mL2 + (mH2 - mL2) * p_high(T, d)


def heat(T, d=gap, r=ratio):
    p = p_high(T, d, r)
    return (d / (K * T))**2 * p * (1 - p)


def peak_x(r):
    return brentq(lambda x: x + np.log((x - 2) / (x + 2)) - np.log(r),
                  2 + 1e-12, 60, xtol=1e-13)


x_peak = peak_x(ratio)
T_peak = gap / (K * x_peak)
C_peak = x_peak**2 / 4 - 1


# ---------- explicit spin matrices ----------
def spin_matrices(S):
    m = np.arange(S, -S - 1, -1)
    up = np.diag(np.sqrt(S * (S + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(up + up.T) / 2, (up - up.T) / 2j, np.diag(m)]


spin = [block_diag(a, b) for a, b in
        zip(spin_matrices(spin_L), spin_matrices(spin_H))]
spin_sq = sum(s @ s for s in spin)
H_atom = np.diag([0.0] * gL + [gap] * gH)


def trace_average(op, T):
    rho = expm(-H_atom / (K * T))
    return (np.trace(rho @ op) / np.trace(rho)).real


def free_energy(T, b):
    # b = muB times field, in meV; moment along z is 2 Sz
    e = np.linalg.eigvalsh(H_atom - 2 * b * spin[2])
    return -K * T * np.log(np.sum(np.exp(-e / (K * T))))


for T in (80.0, T_peak, 300.0, 1200.0):
    assert abs(trace_average(4 * spin_sq, T) - msq(T)) < 1e-9
    h = 1e-3 * T
    dU = (trace_average(H_atom, T + h) - trace_average(H_atom, T - h)) / (2*h)
    dm = (trace_average(4 * spin_sq, T + h)
          - trace_average(4 * spin_sq, T - h)) / (2 * h)
    # central differences carry a relative error of order (x h/T)^2
    assert abs(dU / K / heat(T) - 1) < 1e-4
    assert abs(dm / ((mH2 - mL2) * K * heat(T) / gap) - 1) < 1e-4
    b = 0.003 * K * T
    chi = -(free_energy(T, b) - 2 * free_energy(T, 0)
            + free_energy(T, -b)) / b**2
    assert abs(chi * 3 * K * T / msq(T) - 1) < 1e-3


# ---------- peak by direct search over listed states ----------
def listed_heat(t, n_low, n_high):
    # t = kT/gap; energy variance over every state
    e = np.array([0.0] * n_low + [1.0] * n_high)
    w = np.exp(-e / t)
    w /= w.sum()
    return (w @ e**2 - (w @ e)**2) / t**2


for n_low, n_high in ((4, 2), (1, 1), (2, 4), (1, 20)):
    grid = np.geomspace(0.03, 10, 1500)
    c = np.array([listed_heat(t, n_low, n_high) for t in grid])
    turns = np.sum((c[1:-1] > c[:-2]) & (c[1:-1] > c[2:]))
    assert turns == 1
    i = np.argmax(c)
    best = minimize_scalar(lambda t: -listed_heat(t, n_low, n_high),
                           bounds=(grid[i - 1], grid[i + 1]),
                           method="bounded", options={"xatol": 1e-10})
    x = peak_x(n_high / n_low)
    assert abs(best.x * x - 1) < 1e-5      # flat maximum limits location
    assert abs(-best.fun - (x**2 / 4 - 1)) < 1e-9
    w = np.exp(-1 / best.x) * n_high
    assert abs(w / (n_low + w) - (x - 2) / (2 * x)) < 1e-5

entropy = quad(lambda u: listed_heat(np.exp(u), gL, gH), -4, 12,
               epsabs=1e-10, limit=200)[0]
assert abs(entropy - np.log(1 + ratio)) < 1e-7
T_equal = gap / (K * np.log(ratio))
assert abs(trace_average(H_atom, T_equal) / gap - 0.5) < 1e-10
m2_hot = (gL * mL2 + gH * mH2) / (gL + gH)
assert abs(trace_average(4 * spin_sq, 1e9) - m2_hot) < 1e-4

# ---------- neglected: lattice and conduction electrons ----------
debye_T, gamma_el = 400.0, 5.0         # K, mJ/(mol K^2), rough
integral = quad(lambda y: y**4 * np.exp(y) / np.expm1(y)**2,
                1e-9, debye_T / T_peak)[0]
C_lattice = 9 * (T_peak / debye_T)**3 * integral
C_electron = gamma_el * 1e-3 * T_peak / R_GAS

# ---------- neglected: exchange J S1.S2 between neighbours ----------
T_order = 50.0                         # K, rough antiferromagnetic ordering
neighbours = np.array([(i, j, k) for i in (-1, 0, 1) for j in (-1, 0, 1)
                       for k in (-1, 0, 1) if i*i + j*j + k*k == 2])
q = np.linspace(0, 2 * np.pi, 17)
qs = np.array(np.meshgrid(q, q, q)).reshape(3, -1)
lowest_sum = np.cos(neighbours @ qs).sum(axis=0).min()
z = len(neighbours)
J = 3 * K * T_order / (spin_L * (spin_L + 1) * abs(lowest_sum))
one = np.eye(gL + gH)
S1S2 = sum(np.kron(s, s) for s in spin)
H_free = np.kron(H_atom, one) + np.kron(one, H_atom)
first_sq = np.kron(4 * spin_sq, one)


def pair(T, coupling):
    e, v = np.linalg.eigh(H_free + coupling * S1S2)
    w = np.exp(-e / (K * T))
    Z = w.sum()
    w = w / Z
    C = (w @ e**2 - (w @ e)**2) / (K * T)**2
    m2 = w @ np.einsum("ij,ij->j", v.conj(), first_sq @ v).real
    return np.log(Z), C, m2


lnZ0, C0, m0 = pair(T_peak, 0.0)
assert abs(C0 - 2 * C_peak) < 1e-9 and abs(m0 - msq(T_peak)) < 1e-9
weak = 0.02
second_order = (weak * msq(T_peak) / 4 / (K * T_peak))**2 / 6
# next order is smaller by about weak/(kT), near 1e-3
assert abs((pair(T_peak, weak)[0] - lnZ0) / second_order - 1) < 0.01
lnZJ, CJ, mJ = pair(T_peak, J)
dC_exchange = z / 2 * (CJ - C0)
dm_exchange = z * (mJ - m0)

# ---------- neglected: spread of gaps ----------
gap_sd = 10.0                          # meV, rough
nodes, weights = np.polynomial.hermite_e.hermegauss(24)
weights = weights / weights.sum()


def broad_heat(T):
    return weights @ heat(T, gap + gap_sd * nodes)


broad = minimize_scalar(lambda T: -broad_heat(T), bounds=(90, 300),
                        method="bounded")
assert -broad.fun < C_peak

# ---------- neglected: gap narrowing by thermal expansion ----------
bulk, volume, size_diff, alpha = 150.0, 12.0, 0.05, 2e-5  # rough
GPA_A3 = 1e9 * 1e-30 / const.e * 1e3   # meV per GPa A^3


def moving_gap(T):
    # equal elastic wells; gap is the chosen one at T_peak
    V = volume * (1 + 3 * alpha * (T - T_peak))

    def well(v, v0):
        return bulk * (v - v0)**2 / (2 * volume) * GPA_A3
    vH = volume * (1 + size_diff)
    return (gap + well(V, vH) - well(V, volume)
            - well(volume, vH) + well(volume, volume))


gap_slope = -3 * alpha * bulk * volume * size_diff * GPA_A3
assert abs(moving_gap(1200) - gap - gap_slope * (1200 - T_peak)) < 1e-9
h = 0.05
rate_moving = (msq(T_peak + h, moving_gap(T_peak + h))
               - msq(T_peak - h, moving_gap(T_peak - h))) / (2 * h)
rate_fixed = (msq(T_peak + h) - msq(T_peak - h)) / (2 * h)
steeper = rate_moving / rate_fixed
assert abs(steeper - (1 - T_peak * gap_slope / gap)) < 1e-5

# ---------- output ----------
print(f"gap = {gap:.1f} meV; gap/k = {gap/K:.1f} K")
print(f"spins L, H = {spin_L}, {spin_H}; degeneracies = {gL}, {gH}")
print(f"degeneracy ratio r = {ratio:.1f}")
print(f"squared moments L, H = {mL2:.1f}, {mH2:.1f} muB^2")
print(f"rms moments L, H = {mL2**.5:.3f}, {mH2**.5:.3f} muB")
print(f"peak x = {x_peak:.4f}; peak temperature = {T_peak:.1f} K")
print(f"kT at peak = {K*T_peak:.2f} meV")
print(f"peak C = {C_peak:.4f} k = {C_peak*R_GAS:.3f} J/(mol K)")
print(f"high-moment population at peak = {p_high(T_peak):.4f}")
print(f"slope of <m^2> at peak = {rate_fixed:.5f} muB^2/K")
print(f"equal-population temperature = {T_equal:.1f} K")
print(f"hot limit of <m^2> = {m2_hot:.2f} muB^2")
print(f"entropy by quadrature = {entropy:.5f} k")
print("T (K) | p_H | <m^2> (muB^2) | rms m (muB) | C (k)")
for T in (100.0, T_peak, 300.0, 600.0, 1200.0):
    print(f"{T:7.1f} | {p_high(T):.4f} | {msq(T):.3f} | "
          f"{msq(T)**.5:.3f} | {heat(T):.4f}")
uptake = gap * (p_high(1200.0) - p_high(300.0))
print(f"level energy uptake, 300 to 1200 K = {uptake:.2f} meV/atom")
print(f"classical lattice uptake 3k dT = {3*K*900:.1f} meV/atom")
print("Neglected effects (rough inputs)")
print(f"Debye temperature = {debye_T:.0f} K")
print(f"electronic coefficient = {gamma_el:.1f} mJ/(mol K^2)")
print(f"lattice C at peak temperature = {C_lattice:.3f} k")
print(f"electronic C at peak temperature = {C_electron:.3f} k")
print(f"ordering temperature = {T_order:.0f} K; neighbours = {z}")
print(f"mean-field exchange J = {J:.2f} meV")
print(f"exchange change of C at peak T (pairs) = {dC_exchange:+.3f} k")
print(f"exchange change of <m^2> at peak T (pairs) = {dm_exchange:+.3f} muB^2")
print(f"gap spread (std. deviation) = {gap_sd:.1f} meV")
print(f"broadened peak = {-broad.fun:.4f} k at {broad.x:.1f} K")
print(f"bulk modulus = {bulk:.0f} GPa; atomic volume = {volume:.0f} A^3")
print(f"relative size difference H-L = {size_diff:.2f}")
print(f"linear expansion coefficient = {alpha:.1e} 1/K")
print(f"gap slope from expansion = {gap_slope:.4f} meV/K")
print(f"<m^2> slope at peak T, moving/fixed gap = {steeper:.3f}")
for T in (300.0, 1200.0):
    d = moving_gap(T)
    print(f"at {T:.0f} K: moved gap = {d:.1f} meV, "
          f"<m^2> = {msq(T, d):.3f} muB^2")
print("done: every assertion held")
```

It prints:

```
gap = 40.0 meV; gap/k = 464.2 K
spins L, H = 0.5, 1.5; degeneracies = 2, 4
degeneracy ratio r = 2.0
squared moments L, H = 3.0, 15.0 muB^2
rms moments L, H = 1.732, 3.873 muB
peak x = 2.6547; peak temperature = 174.9 K
kT at peak = 15.07 meV
peak C = 0.7618 k = 6.334 J/(mol K)
high-moment population at peak = 0.1233
slope of <m^2> at peak = 0.01969 muB^2/K
equal-population temperature = 669.7 K
hot limit of <m^2> = 11.00 muB^2
entropy by quadrature = 1.09861 k
T (K) | p_H | <m^2> (muB^2) | rms m (muB) | C (k)
  100.0 | 0.0189 | 3.227 | 1.796 | 0.3999
  174.9 | 0.1233 | 4.480 | 2.117 | 0.7618
  300.0 | 0.2986 | 6.583 | 2.566 | 0.5014
  600.0 | 0.4799 | 8.759 | 2.960 | 0.1494
 1200.0 | 0.5760 | 9.912 | 3.148 | 0.0365
level energy uptake, 300 to 1200 K = 11.10 meV/atom
classical lattice uptake 3k dT = 232.7 meV/atom
Neglected effects (rough inputs)
Debye temperature = 400 K
electronic coefficient = 5.0 mJ/(mol K^2)
lattice C at peak temperature = 2.341 k
electronic C at peak temperature = 0.105 k
ordering temperature = 50 K; neighbours = 12
mean-field exchange J = 4.31 meV
exchange change of C at peak T (pairs) = +0.012 k
exchange change of <m^2> at peak T (pairs) = +0.757 muB^2
gap spread (std. deviation) = 10.0 meV
broadened peak = 0.6870 k at 177.2 K
bulk modulus = 150 GPa; atomic volume = 12 A^3
relative size difference H-L = 0.05
linear expansion coefficient = 2.0e-05 1/K
gap slope from expansion = -0.0337 meV/K
<m^2> slope at peak T, moving/fixed gap = 1.147
at 300 K: moved gap = 35.8 meV, <m^2> = 7.006 muB^2
at 1200 K: moved gap = 5.4 meV, <m^2> = 10.858 muB^2
done: every assertion held
```
